**Hydroxide precipitation and buffer supply at a plating cathode**

The program tests the balance between the hydrogen current \(i_H\) and the diffusion of H⁺, buffer acid HB and OH⁻ through a layer of thickness \(\delta\). Hydroxide becomes stable when the surface metal concentration \(M_s\) and hydroxide concentration \(OH_s\) satisfy \(M_sOH_s^2=K_{sp}\), where \(K_{sp}\) is the solubility product. A separate finite-volume calculation with finite reaction rates starts from uniform solution; the program asserts that it agrees with the derived surface pH, precipitation threshold and solid formation rate within stated tolerances. It also asserts that the proton balance is the same for acid and water discharge, that saturation is greatest at the surface in the threshold and precipitating cases, and that the formula for the best buffer pKa matches a numerical maximum. For the example bath at 90% metal efficiency, the critical total current is 42.0 mA/cm², and the surface pH there is 6.83. The output shows a fall to 31.9 mA/cm² with the assumed metal-buffer complex and a rise to 56.8 mA/cm² for the assumed warm bath. It also shows a thin supersaturated skin, in which hydroxide decays over a length of 6.4 nm, when water is discharged, even at a current where the solution outside is undersaturated.

## Verification by program

```python
"""
Result under test: hydroxide forms at a plating cathode when hydrogen evolution
takes more protons than diffusion of H+, the buffer acid HB and OH- can balance
at the surface pH where hydroxide saturates:
 i_H = F/delta [D_H(Hb-Hs) + D_HB(HBb-HBs) + D_OH(OHs-OHb)],
with D_HB*HB + D_B*B uniform, H*B = Ka*HB, H*OH = Kw, and saturation
M_s*OH_s^2 = Ksp. Suffix b: bulk, s: surface. Currents are cathodic, in A/m2;
concentrations are in mol/m3, lengths in m and diffusivities in m2/s.
M is the divalent metal ion; eta is the metal current efficiency.
The independent check integrates diffusion and finite-rate reactions in time.
All bath values are round model values.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags, kron

F = physical_constants["Faraday constant"][0]


@dataclass(frozen=True)
class Bath:
    pH: float = 4.0
    pKa: float = 4.8
    buffer: float = 50.0
    metal: float = 500.0
    Kw: float = 1e-8
    Ksp: float = 1e-6
    delta: float = 1e-4
    eta: float = 0.9
    DH: float = 9.3e-9
    DOH: float = 5.3e-9
    DHB: float = 1.0e-9
    DB: float = 0.8e-9
    DM: float = 0.7e-9

    @property
    def Hb(self):
        return 1000 * 10**(-self.pH)

    @property
    def Ka(self):
        return 1000 * 10**(-self.pKa)

    @property
    def HBb(self):
        return self.buffer / (1 + self.Ka / self.Hb)

    @property
    def Bb(self):
        return self.buffer - self.HBb

    @property
    def metal_limit(self):
        return 2 * F * self.DM * self.metal / self.delta

    def acid_left(self, H):
        content = self.DHB * self.HBb + self.DB * self.Bb
        return content / (self.DHB + self.DB * self.Ka / H)

    def hydrogen_current(self, H):
        supply = (self.DH * (self.Hb - H)
                  + self.DHB * (self.HBb - self.acid_left(H))
                  + self.DOH * (self.Kw / H - self.Kw / self.Hb))
        return F * supply / self.delta

    def surface_H(self, i_H):
        def miss(logH):
            return self.hydrogen_current(np.exp(logH)) - i_H
        return np.exp(brentq(miss, np.log(1e-12), np.log(1.01 * self.Hb),
                             xtol=1e-12))

    def metal_surface(self, i_M):
        return self.metal * (1 - i_M / self.metal_limit)

    def saturation_H(self, M):
        return self.Kw * np.sqrt(M / self.Ksp)

    def critical_current(self):
        def miss(i):
            H = self.saturation_H(self.metal_surface(self.eta * i))
            return self.hydrogen_current(H) - (1 - self.eta) * i
        return brentq(miss, 1e-6, 0.999 * self.metal_limit / self.eta)


def to_pH(H):
    return -np.log10(H / 1000)


def saturation_ratio(bath, M, H):
    return M * (bath.Kw / H)**2 / bath.Ksp


# Independent finite-volume model; species order is H, OH, HB, B, M.
RATE = 1e7       # m3/(mol s), rough diffusion-limited association rate
PRECIP = 1e-3    # mol/(m2 s), fast surface precipitation
N = 60
growth_ratio = brentq(lambda r: 1e-9 * (r**N - 1) / (r - 1) - 1e-4,
                      1.05, 1.5)
width = 1e-9 * growth_ratio**np.arange(N)
edge = np.concatenate(([0.0], np.cumsum(width)))
centre = 0.5 * (edge[:-1] + edge[1:])


def simulate(bath, total_current, discharged, precipitate=False):
    link = 1 / np.diff(centre)
    bulk_link = 1 / (bath.delta - centre[-1])
    main = np.zeros(N)
    main[:-1] -= link
    main[1:] -= link
    main[-1] -= bulk_link
    transport = diags([link / width[1:], main / width, link / width[:-1]],
                      [-1, 0, 1], format="csr")
    D = np.array([bath.DH, bath.DOH, bath.DHB, bath.DB, bath.DM])
    bulk = np.array([bath.Hb, bath.Kw / bath.Hb, bath.HBb, bath.Bb,
                     bath.metal])
    fixed_jac = kron(diags(D), transport, format="csc")
    source = np.zeros((5, N))
    source[:, -1] = D * bulk * bulk_link / width[-1]
    proton_demand = (1 - bath.eta) * total_current / F
    if discharged == "acid":
        source[2, 0] -= proton_demand / width[0]
        source[3, 0] += proton_demand / width[0]
    else:
        source[1, 0] += proton_demand / width[0]
    source[4, 0] -= bath.eta * total_current / (2 * F * width[0])
    # HB = H + B; water = H + OH; HB + OH = B + water
    stoich = np.array([[1, 1, 0], [0, 1, -1], [-1, 0, -1],
                       [1, 0, 1], [0, 0, 0]], dtype=float)
    back = RATE * bath.Kw / bath.Ka
    solid_stoich = np.array([0, 0, 2, -2, -1], dtype=float)

    def solid_rate(c):
        H = max(c[0, 0], 1e-12)
        S = saturation_ratio(bath, c[4, 0], H)
        return PRECIP * max(S - 1, 0), S, H

    def rhs(_, y):
        c = y.reshape(5, N)
        H, OH, HB, B, _M = c
        rates = np.array([RATE * (bath.Ka * HB - H * B),
                          RATE * (bath.Kw - H * OH),
                          RATE * HB * OH - back * B])
        out = D[:, None] * (transport @ c.T).T + source + stoich @ rates
        if precipitate:
            out[:, 0] += solid_stoich * solid_rate(c)[0] / width[0]
        return out.ravel()

    species_row = np.arange(5)[:, None, None] * N
    species_col = np.arange(5)[None, :, None] * N
    cell = np.arange(N)[None, None, :]
    rows = np.broadcast_to(species_row + cell, (5, 5, N)).ravel()
    cols = np.broadcast_to(species_col + cell, (5, 5, N)).ravel()

    def jac(_, y):
        c = y.reshape(5, N)
        H, OH, HB, B, _M = c
        slope = np.zeros((3, 5, N))
        slope[0, 0] = -RATE * B
        slope[0, 2] = RATE * bath.Ka
        slope[0, 3] = -RATE * H
        slope[1, 0] = -RATE * OH
        slope[1, 1] = -RATE * H
        slope[2, 1] = RATE * HB
        slope[2, 2] = RATE * OH
        slope[2, 3] = -back
        block = np.einsum("sr,rqk->sqk", stoich, slope)
        if precipitate:
            rate, S, Hs = solid_rate(c)
            if rate > 0:
                block[:, 0, 0] += (solid_stoich * PRECIP * (-2 * S / Hs)
                                   / width[0])
                block[:, 4, 0] += (solid_stoich * PRECIP * S / c[4, 0]
                                   / width[0])
        local = coo_matrix((block.ravel(), (rows, cols)),
                           shape=(5 * N, 5 * N)).tocsc()
        return fixed_jac + local

    run = solve_ivp(rhs, (0, 100), np.repeat(bulk, N), method="BDF",
                    jac=jac, rtol=1e-6, atol=1e-11)
    assert run.success, run.message
    final = run.y[:, -1].reshape(5, N)
    return run, final, solid_rate(final)[0]


bath = Bath()
low, high = 300.0, 500.0
critical = bath.critical_current()
M_crit = bath.metal_surface(bath.eta * critical)
H_crit = bath.saturation_H(M_crit)
H_low = bath.surface_H((1 - bath.eta) * low)
H_high = bath.surface_H((1 - bath.eta) * high)
M_low = bath.metal_surface(bath.eta * low)
S_low = saturation_ratio(bath, M_low, H_low)

# Surface pH below the limit, and independence of the discharged species.
_, acid_run, _ = simulate(bath, low, "acid")
_, water_run, _ = simulate(bath, low, "water")
assert abs(to_pH(acid_run[0, 0]) - to_pH(H_low)) < 0.01


def proton_content(c):
    return bath.DH * c[0] + bath.DHB * c[2] - bath.DOH * c[1]


assert abs(proton_content(acid_run[:, 0]) / proton_content(water_run[:, 0])
           - 1) < 1e-3
outside = np.argmin(abs(centre - 2e-7))
H_outside = bath.surface_H((1 - bath.eta) * low
                           * (1 - centre[outside] / bath.delta))
assert abs(to_pH(water_run[0, outside]) - to_pH(H_outside)) < 0.02
S_skin = water_run[4, 0] * water_run[1, 0]**2 / bath.Ksp
S_outside = water_run[4, outside] * water_run[1, outside]**2 / bath.Ksp
assert S_outside < 1
skin = np.sqrt(bath.DOH / (RATE * bath.acid_left(H_low)))

# Threshold; finite reaction rates leave a small departure from equilibrium.
_, edge_run, _ = simulate(bath, critical, "acid")
S_edge = saturation_ratio(bath, edge_run[4, 0], edge_run[0, 0])
assert abs(S_edge - 1) < 0.1

# Alkaline surface that would arise if precipitation were forbidden.
_, alkaline_run, _ = simulate(bath, high, "water")
assert abs(to_pH(bath.Kw / alkaline_run[1, 0]) - to_pH(H_high)) < 0.02

# Surface held at saturation by a growing solid.


def solid_balance(i_solid):
    M = bath.metal_surface(bath.eta * high + i_solid)
    return (bath.hydrogen_current(bath.saturation_H(M)) + i_solid
            - (1 - bath.eta) * high)


i_solid = brentq(solid_balance, 0, (1 - bath.eta) * high)
R_solid = i_solid / (2 * F)
M_pinned = bath.metal_surface(bath.eta * high + i_solid)
H_pinned = bath.saturation_H(M_pinned)
solid_run, solid_final, R_numeric = simulate(bath, high, "acid", True)
assert abs(R_numeric / R_solid - 1) < 0.03
assert abs(to_pH(solid_final[0, 0]) - to_pH(H_pinned)) < 0.02
S_history = saturation_ratio(bath, solid_run.y[4 * N], solid_run.y[0])
onset = solid_run.t[np.argmax(S_history > 1)]
assert np.any(S_history > 1)

# Saturation is greatest at the surface, both at threshold and above it.
depth = np.linspace(0, 1, 201)
for i_H, i_M in [((1 - bath.eta) * critical, bath.eta * critical),
                 ((1 - bath.eta) * high - i_solid,
                  bath.eta * high + i_solid)]:
    H_profile = np.array([bath.surface_H(i_H * z) for z in depth])
    M_profile = bath.metal * (1 - depth * i_M / bath.metal_limit)
    assert np.argmax(saturation_ratio(bath, M_profile, H_profile)) == 200

# Best buffer at fixed total concentration and fixed saturation pH.
best = minimize_scalar(
    lambda p: -replace(bath, pKa=p).hydrogen_current(H_crit),
    bounds=(3, 9), method="bounded", options={"xatol": 1e-7})
best_pKa = to_pH(np.sqrt(bath.Hb * H_crit * bath.DHB / bath.DB))
assert abs(best.x - best_pKa) < 1e-3


# Migration: Nernst-Planck transport with electroneutrality.
def migration_threshold(support):
    scale = 1e-9
    DH, DOH, DHB, DB, DM = np.array(
        [bath.DH, bath.DOH, bath.DHB, bath.DB, bath.DM]) / scale

    def log_saturation(i):
        metal_flux = bath.eta * i * bath.delta / (2 * F * scale)
        proton_flux = (1 - bath.eta) * i * bath.delta / (F * scale)

        def gradient(_, y):
            M, cation, anion, logH, B = y
            H = np.exp(logH)
            OH, HB = bath.Kw / H, H * B / bath.Ka
            matrix = np.array([
                [DM, 0, 0, 0, 0, 2 * DM * M],
                [0, 1, 0, 0, 0, cation],
                [0, 0, 1, 0, 0, -anion],
                [0, 0, 0, DHB * HB, DHB * HB / B + DB, -DB * B],
                [0, 0, 0, DH * H + DHB * HB + DOH * OH, DHB * HB / B,
                 DH * H + DOH * OH],
                [2, 1, -1, H + OH, -1, 0]])
            right = np.array([-metal_flux, 0, 0, 0, -proton_flux, 0])
            return np.linalg.solve(matrix, right)[:5]

        anion = (2 * bath.metal + support + bath.Hb
                 - bath.Kw / bath.Hb - bath.Bb)
        start = [bath.metal, support, anion, np.log(bath.Hb), bath.Bb]
        run = solve_ivp(gradient, (0, 1), start, method="LSODA",
                        rtol=1e-8, atol=1e-9)
        assert run.success
        return np.log(saturation_ratio(bath, run.y[0, -1],
                                       np.exp(run.y[3, -1])))

    return brentq(log_saturation, 0.8 * critical, 1.2 * critical, xtol=1e-3)


migration = migration_threshold(1000.0)
assert abs(migration_threshold(1e6) / critical - 1) < 2e-3


# Complex M + B = MB, with constant K in m3/mol and diffusivity D_M.
def complex_threshold(K):
    def bulk_miss(B):
        return (B * (1 + bath.Hb / bath.Ka)
                + K * B * bath.metal / (1 + K * B) - bath.buffer)
    Bb = brentq(bulk_miss, 0, bath.buffer)
    HBb = bath.Hb * Bb / bath.Ka
    MBb = K * Bb * bath.metal / (1 + K * Bb)
    content = bath.DHB * HBb + bath.DB * Bb + bath.DM * MBb

    def current_miss(i):
        total_M = bath.metal_surface(bath.eta * i)

        def state(B):
            M = total_M / (1 + K * B)
            H = bath.saturation_H(M)
            return H, H * B / bath.Ka, K * M * B

        def buffer_miss(B):
            _H, HB, MB = state(B)
            return (bath.DHB * HB + bath.DB * B + bath.DM * MB) / content - 1

        H, HB, _MB = state(brentq(buffer_miss, 0, 1000))
        supply = (bath.DH * (bath.Hb - H) + bath.DHB * (HBb - HB)
                  + bath.DOH * (bath.Kw / H - bath.Kw / bath.Hb))
        return F * supply / bath.delta - (1 - bath.eta) * i

    return brentq(current_miss, 1, 0.99 * bath.metal_limit / bath.eta), HBb


assert abs(complex_threshold(0.0)[0] / critical - 1) < 1e-8
K_complex = 5e-3
complexed, HB_complexed = complex_threshold(K_complex)

K_hydrolysis = 1e-7   # mol/m3, rough typical first hydrolysis constant
hydrolysis_current = (F * bath.DM / bath.delta * K_hydrolysis
                      * (M_crit / H_crit - bath.metal / bath.Hb))
D_factor = 1.7        # rough warming factor for all diffusivities
Kw_factor = 5.0       # rough warming factor for the water product
warm = replace(bath, Kw=Kw_factor * bath.Kw,
               delta=bath.delta * D_factor**(1 / 3),
               **{name: D_factor * getattr(bath, name)
                  for name in ("DH", "DOH", "DHB", "DB", "DM")})
unbuffered = replace(bath, buffer=0.0).critical_current()
weak_acid = replace(bath, pKa=9.2)
weak_critical = weak_acid.critical_current()
limit_H = F * (bath.DH * bath.Hb + bath.DHB * bath.HBb) / bath.delta
molar_volume = 2.4e-5  # m3/mol, rough value for a compact hydroxide


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Bulk pH", bath.pH)
show("Buffer pKa", bath.pKa)
show("Total buffer", bath.buffer, "mmol/L")
show("Bulk HB", bath.HBb, "mmol/L")
show("Bulk B-", bath.Bb, "mmol/L")
show("Bulk metal", bath.metal / 1000, "mol/L")
show("Water product Kw", bath.Kw * 1e-6, "(mol/L)^2")
show("Solubility product", bath.Ksp * 1e-9, "(mol/L)^3")
show("Diffusion layer", bath.delta * 1e6, "um")
print("D of H+, OH-, HB, B-, M2+: " + ", ".join(
    f"{d * 1e4:.2g}" for d in
    (bath.DH, bath.DOH, bath.DHB, bath.DB, bath.DM)) + " cm2/s")
show("Metal current efficiency", bath.eta)
show("Metal limiting current", bath.metal_limit / 10, "mA/cm2")
show("Acid-supply limit for hydrogen", limit_H / 10, "mA/cm2")
show("Critical total current", critical / 10, "mA/cm2")
show("Critical hydrogen current", (1 - bath.eta) * critical / 10, "mA/cm2")
show("Surface metal at threshold", M_crit / 1000, "mol/L")
show("Surface HB at threshold", bath.acid_left(H_crit), "mmol/L")
show("Surface pH at threshold", to_pH(H_crit))
show("Simulated saturation ratio at threshold", S_edge)
show("Lower total current", low / 10, "mA/cm2")
show("Surface pH, lower current", to_pH(H_low))
show("Simulated pH, lower current", to_pH(acid_run[0, 0]))
show("Surface HB, lower current", bath.acid_left(H_low), "mmol/L")
show("Saturation ratio, lower current", S_low, digits=3)
show("Higher total current", high / 10, "mA/cm2")
show("pH without solid, higher current", to_pH(H_high))
show("Simulated pH without solid", to_pH(bath.Kw / alkaline_run[1, 0]))
show("pH with solid, higher current", to_pH(H_pinned))
show("Solid formation rate", R_solid * 1e5, "nmol/(cm2 s)")
show("Simulated solid formation rate", R_numeric * 1e5, "nmol/(cm2 s)")
show("Assumed solid molar volume", molar_volume * 1e6, "cm3/mol")
show("Compact film growth rate", R_solid * molar_volume * 1e9, "nm/s", 3)
show("Time to saturation, acid discharge, higher current", onset, "s", 2)
show("Unbuffered critical total current", unbuffered / 10, "mA/cm2", 3)
show("High-pKa comparison buffer", weak_acid.pKa)
show("Its critical total current", weak_critical / 10, "mA/cm2", 3)
show("Best pKa, formula", best_pKa)
show("Best pKa, numerical maximum", best.x)
show("Critical current with Ksp x 100",
     replace(bath, Ksp=100 * bath.Ksp).critical_current() / 10, "mA/cm2")
show("Critical current with Ksp / 100",
     replace(bath, Ksp=bath.Ksp / 100).critical_current() / 10, "mA/cm2")
show("Critical current, migration, 1 mol/L salt", migration / 10, "mA/cm2")
show("Assumed metal-buffer binding constant", K_complex * 1000, "L/mol")
show("Bulk HB with complexes", HB_complexed, "mmol/L")
show("Critical current with complexes", complexed / 10, "mA/cm2")
show("Assumed hydrolysis constant", K_hydrolysis / 1000, "mol/L")
show("Hydrolysis proton current", hydrolysis_current / 10, "mA/cm2", 2)
show("Warm-bath diffusivity factor", D_factor)
show("Warm-bath Kw factor", Kw_factor)
show("Warm-bath critical current", warm.critical_current() / 10, "mA/cm2")
show("Assumed association rate", RATE * 1000, "L/(mol s)")
show("Water-discharge skin, lower current", skin * 1e9, "nm", 2)
show("Saturation ratio in that skin", S_skin, digits=2)
show("Distance of outside point", centre[outside] * 1e9, "nm", 3)
show("Saturation ratio at outside point", S_outside, digits=2)
print("checks complete")
```

Running it gives:

```
Bulk pH: 4
Buffer pKa: 4.8
Total buffer: 50 mmol/L
Bulk HB: 43.16 mmol/L
Bulk B-: 6.84 mmol/L
Bulk metal: 0.5 mol/L
Water product Kw: 1e-14 (mol/L)^2
Solubility product: 1e-15 (mol/L)^3
Diffusion layer: 100 um
D of H+, OH-, HB, B-, M2+: 9.3e-05, 5.3e-05, 1e-05, 8e-06, 7e-06 cm2/s
Metal current efficiency: 0.9
Metal limiting current: 67.54 mA/cm2
Acid-supply limit for hydrogen: 4.254 mA/cm2
Critical total current: 42 mA/cm2
Critical hydrogen current: 4.2 mA/cm2
Surface metal at threshold: 0.2202 mol/L
Surface HB at threshold: 0.5626 mmol/L
Surface pH at threshold: 6.829
Simulated saturation ratio at threshold: 0.9938
Lower total current: 30 mA/cm2
Surface pH, lower current: 5.337
Simulated pH, lower current: 5.337
Surface HB, lower current: 12.95 mmol/L
Saturation ratio, lower current: 0.00142
Higher total current: 50 mA/cm2
pH without solid, higher current: 11.16
Simulated pH without solid: 11.16
pH with solid, higher current: 6.897
Solid formation rate: 4.107 nmol/(cm2 s)
Simulated solid formation rate: 4.102 nmol/(cm2 s)
Assumed solid molar volume: 24 cm3/mol
Compact film growth rate: 0.986 nm/s
Time to saturation, acid discharge, higher current: 6.4 s
Unbuffered critical total current: 0.896 mA/cm2
High-pKa comparison buffer: 9.2
Its critical total current: 1 mA/cm2
Best pKa, formula: 5.366
Best pKa, numerical maximum: 5.366
Critical current with Ksp x 100: 42.49 mA/cm2
Critical current with Ksp / 100: 37.31 mA/cm2
Critical current, migration, 1 mol/L salt: 41.94 mA/cm2
Assumed metal-buffer binding constant: 5 L/mol
Bulk HB with complexes: 32.37 mmol/L
Critical current with complexes: 31.87 mA/cm2
Assumed hydrolysis constant: 1e-10 mol/L
Hydrolysis proton current: 0.01 mA/cm2
Warm-bath diffusivity factor: 1.7
Warm-bath Kw factor: 5
Warm-bath critical current: 56.78 mA/cm2
Assumed association rate: 1e+10 L/(mol s)
Water-discharge skin, lower current: 6.4 nm
Saturation ratio in that skin: 37
Distance of outside point: 216 nm
Saturation ratio at outside point: 0.0014
checks complete
```
